# Where to put the reference when reading a magnetic junction by current

**Question**

I am designing the read circuit for a magnetic memory cell. The cell is a tunnel junction with a low resistance $R_P$ when its two magnetic layers are parallel and a high resistance $R_{AP}$ when they are antiparallel. The circuit holds a fixed voltage across the junction and compares the cell current with the current through a reference resistor held at the same voltage.

I wanted the reference centered between the two states, so I chose $R_{ref}=(R_P+R_{AP})/2$. The model then gives 7.36 µA of room on the parallel side and only 3.35 µA on the antiparallel side. Why is an average that sits midway between the resistances so far off center, and what should the reference be? Does the answer survive the access transistor and the spread between real cells?

**Answer**

Your resistor is midway on the resistance axis, but your comparator works on the current axis. At fixed voltage the two are related by $I=V/R$, which is not a straight line, so a midpoint on one axis is not a midpoint on the other.

**The centered reference**

Let $V$ be the voltage across the junction, and let both resistances be the values at that voltage. The state currents are $I_P=V/R_P$ and $I_{AP}=V/R_{AP}$, with $I_P>I_{AP}$. The margins are the distances from the reference current to each of them. Setting them equal gives

$$I_P-I_{ref}=I_{ref}-I_{AP}\quad\Rightarrow\quad I_{ref}=\frac{I_P+I_{AP}}{2}.$$

The reference resistor sees the same $V$, so $I_{ref}=V/R_{ref}$. Dividing by $V$,

$$\frac1{R_{ref}}=\frac12\left(\frac1{R_P}+\frac1{R_{AP}}\right)=\frac{R_P+R_{AP}}{2R_PR_{AP}}
\quad\Rightarrow\quad R_{ref}=R_H=\frac{2R_PR_{AP}}{R_P+R_{AP}}.$$

This is the harmonic mean. It also makes the smaller margin as large as possible: the two margins add up to $I_P-I_{AP}$ wherever the reference lies between the states, so the smaller one cannot exceed half of that sum. Each centered margin is

$$m=\frac{I_P-I_{AP}}2=\frac{V(R_{AP}-R_P)}{2R_PR_{AP}}.$$

For numbers, take a round junction 50 nm in diameter with a resistance-area product of 10 Ω µm². Its area is $\pi(0.050)^2/4=0.001963$ µm², so $R_P=10/0.001963$ Ω $=5.093$ kΩ. Define the magnetoresistance ratio as $T=(R_{AP}-R_P)/R_P$ and take $T=1.2$, or 120 %. Then $R_{AP}=2.2\,R_P=11.205$ kΩ. At $V=0.10$ V the currents are 19.635 µA and 8.925 µA, and their midpoint is 14.280 µA. The harmonic mean is 7.003 kΩ, and both margins are 5.355 µA.

**What the arithmetic mean does**

Write $R_A=(R_P+R_{AP})/2$ for your choice. Its current is $I_A=2V/(R_P+R_{AP})$. Over a common denominator the margins are

$$I_P-I_A=V\,\frac{(R_P+R_{AP})-2R_P}{R_P(R_P+R_{AP})}=\frac{V(R_{AP}-R_P)}{R_P(R_P+R_{AP})},$$

$$I_A-I_{AP}=V\,\frac{2R_{AP}-(R_P+R_{AP})}{R_{AP}(R_P+R_{AP})}=\frac{V(R_{AP}-R_P)}{R_{AP}(R_P+R_{AP})}.$$

The numerators agree, so the ratio of the margins is $R_{AP}/R_P=1+T$, with the antiparallel side the poorer. In the example $R_A=8.149$ kΩ and $I_A=12.272$ µA. The margins are 7.363 and 3.347 µA, in the ratio 2.2, and the reference current is 2.008 µA below the midpoint.

Divide the smaller margin by the centered one to see the cost:

$$\frac{I_A-I_{AP}}{m}=\frac{2R_P}{R_P+R_{AP}}=\frac{2}{2+T}.$$

This fraction is 0.952 for $T=10$ %, 0.800 for 50 %, 0.625 for 120 % and 0.500 for 200 %. At small $T$ the two means nearly coincide and the choice matters little. As $T$ grows without limit at fixed $R_P$, the arithmetic reference current falls to zero along with $I_{AP}$, and its antiparallel margin vanishes. The harmonic mean instead tends to $2R_P$, which draws half of $I_P$, as a centered reference should.

**When the arithmetic mean is right**

If you force a fixed current $I_0$ through the cell and compare voltages, the signal is $I_0R$. It is proportional to resistance, so the centered reference is $R_A$. Your rule belongs to that circuit.

A path with an access transistor lies between the two cases. Treat the switched-on transistor as a constant series resistance $R_s$, the same for cell and reference. This is reasonable while the voltage across it is small compared with its gate overdrive, and the overdrive is nearly the same for both states and the reference. If the transistor's source terminal faces the junction, the junction voltage subtracts from the overdrive, so its variation between states must also be small compared with the overdrive. Let $V$ now be the voltage across the whole path. The current is $V/(R+R_s)$, so the earlier result applies to the total resistances $a=R_P+R_s$ and $b=R_{AP}+R_s$:

$$R_{ref}+R_s=\frac{2ab}{a+b}.$$

Use $4ab=(a+b)^2-(b-a)^2$ to separate the arithmetic mean:

$$\frac{2ab}{a+b}=\frac{a+b}{2}-\frac{(b-a)^2}{2(a+b)}.$$

Here $a+b=2(R_A+R_s)$ and $b-a=R_{AP}-R_P$. Subtracting $R_s$ from both sides leaves

$$R_{ref}=R_A-\frac{(R_{AP}-R_P)^2}{4(R_A+R_s)}.$$

At $R_s=0$ this is $[4R_A^2-(R_{AP}-R_P)^2]/(4R_A)=R_PR_{AP}/R_A=R_H$. For $R_s$ much larger than the junction resistances the correction vanishes and $R_{ref}\to R_A$. That is the current-source limit, reached by raising $V$ along with $R_s$ so that $V/R_s=I_0$ stays fixed. The same resistor serves whether you sense current or junction voltage, because the junction voltage $V-IR_s$ is linear in $I$, and a linear relation carries midpoints to midpoints.

For the example junction:

| $R_s$ (kΩ) | centered $R_{ref}$ (kΩ) |
|---|---|
| 0 | 7.003 |
| 2 | 7.229 |
| 20 | 7.817 |
| 200 | 8.104 |

With 2 kΩ of access resistance and 0.10 V across the whole path, the midpoint current is 10.836 µA. The bare harmonic mean, 7.003 kΩ, puts the reference 0.272 µA too high. The arithmetic mean puts it 0.982 µA too low. So the harmonic mean must be taken of the total path resistances, with $R_s$ subtracted afterwards.

**Building the reference from cells**

Four junctions, two in each state, can make either mean. Put P above AP in one series string and AP above P in another, and connect the strings in parallel. Each string has resistance $R_P+R_{AP}$, so the pair has half of that, which is $R_A=8.149$ kΩ.

Now join the midpoints of the strings with a wire. The upper P and AP cells are then in parallel, and so are the lower two. Each pair has resistance $R_PR_{AP}/(R_P+R_{AP})$, and the two pairs in series give $R_H=7.003$ kΩ. The wire matters because the open midpoints sit at different voltages, $VR_{AP}/(R_P+R_{AP})$ in the first string and $VR_P/(R_P+R_{AP})$ in the second. If both strings had the same order, these voltages would be equal and the wire would carry no current.

Another way is to put one P cell and one AP cell each at the full read voltage and take half of their summed current. This is the midpoint by definition. If the reference cells and their paths match those being read, it includes the series resistance and any dependence on voltage or temperature.

**Equal margins and equal errors**

Equal margins are a sensible target when the main uncertainty is a current error common to both states. Suppose the comparator has a Gaussian offset of standard deviation $\sigma$, and both states are equally likely. With $Q(z)$ the probability that a standard normal variable exceeds $z$, the mean error probability is

$$p=\frac12\left[Q\!\left(\frac{I_P-I_{ref}}{\sigma}\right)+Q\!\left(\frac{I_{ref}-I_{AP}}{\sigma}\right)\right].$$

Since $Q'(z)=-\varphi(z)$, where $\varphi$ is the normal density,

$$\frac{dp}{dI_{ref}}=\frac1{2\sigma}\left[\varphi\!\left(\frac{I_P-I_{ref}}{\sigma}\right)-\varphi\!\left(\frac{I_{ref}-I_{AP}}{\sigma}\right)\right].$$

Between the two state currents, $\varphi$ is larger for the smaller margin. The derivative is therefore negative below the midpoint and positive above it, and the midpoint is the minimum. For $\sigma=1$ µA, $p$ is $4.3\times10^{-8}$ with the harmonic mean and $2.0\times10^{-4}$ with the arithmetic mean.

Spread between cells is different, because it can be wider in one state than in the other. Take a perfect comparator and reference, and let each state have the same relative width $s$. Three distributions with nearly the same width near their centers give three different resistors for equal error in the two states:

- Gaussian resistance, with standard deviations $sR_P$ and $sR_{AP}$. Equal distances in standard deviations require $R/R_P-1=1-R/R_{AP}$, so $R=R_H=7.003$ kΩ.
- Lognormal resistance, with medians $R_P$ and $R_{AP}$ and standard deviation $s$ in $\ln R$ for both states. The reference must be midway in $\ln R$, so $R=\sqrt{R_PR_{AP}}=7.554$ kΩ.
- Gaussian conductance $G=1/R$, with standard deviations $sG_P$ and $sG_{AP}$. Now $1-G/G_P=G/G_{AP}-1$, so $G=2/(R_P+R_{AP})$ and $R=R_A=8.149$ kΩ.

For $s=5$ % and Gaussian resistance, the mean error probability is $3\times10^{-14}$ with $R_H$ and $1.2\times10^{-8}$ with $R_A$. For Gaussian conductance the two numbers change places. Such small probabilities come from far out in the tails, where a measured width alone does not tell you the distribution. If cell spread dominates your errors, you need data on the tails before you can choose the resistor. The harmonic mean still gives equal margins between the nominal currents, but that no longer guarantees equal error rates. With the 1 µA offset and the 5 % spread acting together, the mean error is least at 7.21, 7.26 and 7.32 kΩ for the three distributions in the order above. $R_H$ then gives about two to four times the minimum error, and $R_A$ about 60 to 120 times.

**How far a real junction departs from this**

The example uses round parameters in the rough range of CoFeB/MgO memory junctions. The model assumes fixed resistances, identical cells and no noise. The following estimates return to 0.10 V across the junction itself, without $R_s$, and use rough inputs.

*Voltage.* The magnetoresistance falls with bias. I take $T(V)=T(0)/[1+(V/V_h)^2]$ with $V_h=0.5$ V and a constant $R_P$. If 120 % is the low-voltage value, it becomes 115.4 % at 0.10 V. A fixed 7.003 kΩ resistor then sits 0.096 µA below the true midpoint. The joined four-cell network sits 0.071 µA below it, because each of its cells sees only half the voltage.

*Temperature.* If $R_{AP}$ falls by 10 % in hot operation while $R_P$ and the reference resistor stay put, $I_{AP}$ rises to $8.925/0.9=9.917$ µA. The midpoint rises by half the change, leaving the reference 0.496 µA too low. The joined four-cell network, or half the summed current of one P and one AP cell, would follow this drift if its cells match those being read and are at the same temperature.

*Cell spread.* A relative spread of 5 % means, to leading order, standard deviations of 0.982 µA in $I_P$ and 0.446 µA in $I_{AP}$. A reference that averages one independent P cell and one AP cell has a standard deviation of $\tfrac12\sqrt{0.982^2+0.446^2}=0.539$ µA.

*Junction noise.* Let electrons tunnel independently at rates $\Gamma_f$ forward and $\Gamma_b$ backward. Then $I=e(\Gamma_f-\Gamma_b)$, and thermal balance gives $\Gamma_b=\Gamma_f e^{-eV/kT_K}$ at absolute temperature $T_K$. In a time $t$ the variance of the net count is $(\Gamma_f+\Gamma_b)t$, so the current averaged over $t$ has variance

$$\frac{e^2(\Gamma_f+\Gamma_b)}{t}=\frac{eI}{t}\,\frac{1+e^{-eV/kT_K}}{1-e^{-eV/kT_K}}=\frac{eI}{t}\coth\frac{eV}{2kT_K}.$$

For the P state at 300 K and $t=5$ ns, the standard deviation is 0.026 µA. This counts only the randomness of independent tunneling. It leaves out fluctuations of the junction resistance itself, such as 1/f noise, and the noise of the amplifier.

With these inputs, cell spread is the largest of the estimated effects. One standard deviation of $I_P$ is about half of the 2.008 µA displacement caused by the arithmetic mean, and a large array contains cells several standard deviations out. The hot drift is the largest of the systematic shifts estimated here, and the tunneling noise is minor.

Raising $V$ enlarges every margin in proportion while the resistances stay constant. This helps against a fixed comparator offset but not against cell spread, whose current grows in the same proportion. With the $T(V)$ above, going from 0.10 to 0.20 V raises the centered margin by a factor 1.90 rather than 2. The junction also sets limits. Across a 1.0 nm barrier, 0.10 V is a field of 1.0 MV/cm; breakdown of such barriers takes a voltage of the order of 1 V. The P-state read current is 0.39 of a rough switching current of 50 µA. That ratio does not by itself give the chance that a read flips the cell, so read disturb needs its own estimate before you raise the voltage.

The example reproduces your two margins, which fix $T$ and $V/R_P$ but not $V$ and $R_P$ separately. If your read voltage is also 0.10 V, with no appreciable series resistance and comparator offset as the main error, replace 8.149 kΩ by 7.003 kΩ; at another voltage, scale both resistors in proportion to $V$. If the access path contributes 2 kΩ to both branches of the example and the voltage is held across the whole path, use 7.229 kΩ. If the voltage is held across the junction and the reference resistor themselves, the series resistance drops out and 7.003 kΩ stands.

Numerical values quoted here were computed with a short program.
